# Flat-Band Voltage Shift from the First Moment of Oxide Charge: a numerical check

```python
# Result under test: oxide charge rho(x) shifts the flat-band voltage of a
# planar MOS structure by  -(1/eps_ox) * integral_0^t x rho(x) dx,
# with x measured from the gate, t the oxide thickness and eps_ox the
# oxide permittivity (kappa/(4 pi) in atomic units).
# The independent road is a nonlinear Poisson solver for oxide plus p-type
# semiconductor, with a root search for the gate voltage at flat band.
# Units: energies (e times voltage) in eV, lengths in angstrom, charges in e.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") * 1e10
coulomb = 4 * np.pi * hartree * bohr       # e^2/eps_0 in eV angstrom
thermal = const.k * 300.0 / const.e        # kT in eV at 300 K

# Round model parameters
thickness = 100.0
kappa_ox, kappa_semi = 4.0, 12.0
work_gate, work_semi = 4.1, 4.9
acceptors = 1e-7                           # per cubic angstrom
electrons_bulk = 1e-21                     # per cubic angstrom
holes_bulk = acceptors + electrons_bulk    # neutral bulk
density_top = 2e-6                         # rho at x = t, e per cubic angstrom
interface_sheet = 5e-5                     # e per square angstrom
eps_ox = kappa_ox / coulomb
eps_semi = kappa_semi / coulomb


def rho(x):
    return density_top * x / thickness


# Grid: oxide nodes 0..n_ox, semiconductor nodes beyond the interface node
n_ox, n_semi = 200, 1500
h_ox, h_semi = thickness / n_ox, 2.0
n_nodes = n_ox + n_semi + 1
link = np.concatenate([np.full(n_ox, eps_ox / h_ox),
                       np.full(n_semi, eps_semi / h_semi)])
semi_width = np.zeros(n_nodes)
semi_width[n_ox] = h_semi / 2
semi_width[n_ox + 1:] = h_semi


def solve_poisson(phi_gate, fixed_charge, trap_density=0.0):
    """Potential at all nodes; traps carry -trap_density*phi at the interface."""
    phi = np.zeros(n_nodes)
    phi[0] = phi_gate
    traps = np.zeros(n_nodes)
    traps[n_ox] = trap_density
    inner = slice(1, n_nodes - 1)
    for _ in range(500):
        holes = holes_bulk * np.exp(-phi / thermal)
        electrons = electrons_bulk * np.exp(phi / thermal)
        charge = (fixed_charge - traps * phi
                  + semi_width * (holes - electrons - acceptors))
        slope = -traps - semi_width * (holes + electrons) / thermal
        flux = link * np.diff(phi)
        residual = flux[1:] - flux[:-1] + charge[inner]
        bands = np.zeros((3, n_nodes - 2))
        bands[0, 1:] = link[1:-1]
        bands[1] = -(link[:-1] + link[1:]) + slope[inner]
        bands[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(step))
        phi[inner] += step * min(1.0, 0.1 / max(largest, 1e-30))
        if largest < 1e-9:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def gate_voltage(surface_potential, fixed_charge, trap_density=0.0):
    """Gate voltage (as energy) that produces the given surface potential."""
    def mismatch(phi_gate):
        phi = solve_poisson(phi_gate, fixed_charge, trap_density)
        return phi[n_ox] - surface_potential
    phi_gate = brentq(mismatch, -2.5, 2.5, xtol=1e-10)
    return work_gate - work_semi + phi_gate


no_charge = np.zeros(n_nodes)
oxide_charge = np.zeros(n_nodes)
oxide_charge[:n_ox + 1] = rho(np.arange(n_ox + 1) * h_ox) * h_ox
oxide_charge[n_ox] = rho(thickness) * h_ox / 2 + interface_sheet

# Moment formula
total_charge = quad(rho, 0, thickness)[0] + interface_sheet
moment_bulk = quad(lambda x: x * rho(x), 0, thickness)[0]
moment_sheet = interface_sheet * thickness
moment = moment_bulk + moment_sheet
centroid = moment / total_charge
shift_formula = -moment / eps_ox

# The field integrated across the oxide, without exchanging the integrals
nested = dblquad(lambda y, x: rho(y), 0, thickness,
                 lambda x: x, lambda x: thickness)[0]
shift_nested = -(nested + interface_sheet * thickness) / eps_ox
assert abs(shift_nested - shift_formula) < 1e-9

# The same shift in SI units, in volts
moment_si = moment * const.e / 1e-10
shift_volt = -moment_si / (kappa_ox * const.epsilon_0)
assert abs(shift_volt - shift_formula) < 1e-7

# Flat band located by the Poisson solver; tolerance covers the oxide grid
flat_clean = gate_voltage(0.0, no_charge)
flat_charged = gate_voltage(0.0, oxide_charge)
shift_solver = flat_charged - flat_clean
assert abs(flat_clean - (work_gate - work_semi)) < 1e-7
assert abs(shift_solver - shift_formula) < 2e-5

# At flat band the semiconductor is neutral and the gate holds the image charge
phi_flat = solve_poisson(flat_charged - work_gate + work_semi, oxide_charge)
gate_charge = eps_ox * (phi_flat[0] - phi_flat[1]) / h_ox
assert np.max(np.abs(phi_flat[n_ox:])) < 1e-7
assert abs(gate_charge + total_charge) < 1e-8

# Moment measured from the wrong side must disagree with the solver
shift_wrong = -(total_charge * thickness - moment) / eps_ox
assert abs(shift_wrong - shift_solver) > 0.1

# Band bending left if the gate stays at the charge-free flat-band voltage
bending = solve_poisson(0.0, oxide_charge)[n_ox]
assert bending > 0.01

# One sheet of fixed size at several distances from the gate
test_sheet = 1e-4
sheet_results = []
for node in (50, 100, 150, 200):
    single = np.zeros(n_nodes)
    single[node] = test_sheet
    position = node * h_ox
    found = gate_voltage(0.0, single) - flat_clean
    assert abs(found + test_sheet * position / eps_ox) < 1e-6
    sheet_results.append((position, found))

# Fixed charge shifts the curve rigidly; interface traps distort it
trap_density = 5e-5                        # per eV per square angstrom
curve_results = []
for psi in (-0.1, 0.3, 0.6):
    clean = gate_voltage(psi, no_charge)
    rigid = gate_voltage(psi, oxide_charge) - clean
    trapped = gate_voltage(psi, oxide_charge, trap_density) - clean
    stretch = trap_density * psi * thickness / eps_ox
    assert abs(rigid - shift_formula) < 2e-5
    assert abs(trapped - shift_formula - stretch) < 2e-5
    curve_results.append((psi, rigid, trapped))
trapped_flat = gate_voltage(0.0, oxide_charge, trap_density) - flat_clean
assert abs(trapped_flat - shift_formula) < 2e-5

print("INPUTS (model parameters)")
print(f"oxide thickness t = {thickness:.1f} angstrom")
print(f"relative permittivity: oxide {kappa_ox:.1f}, semiconductor {kappa_semi:.1f}")
print(f"work functions: gate {work_gate:.2f} eV, semiconductor {work_semi:.2f} eV")
print(f"acceptor density = {acceptors:.1e} per angstrom^3")
print(f"bulk electron density = {electrons_bulk:.1e} per angstrom^3")
print(f"thermal energy kT at 300 K = {thermal:.5f} eV")
print(f"rho at x = t (linear from 0 at gate) = {density_top:.2e} e/angstrom^3")
print(f"interface sheet = {interface_sheet:.2e} e/angstrom^2")
print("MOMENT FORMULA")
print(f"e^2/eps_0 = {coulomb:.4f} eV angstrom")
print(f"e^2/eps_ox = {1 / eps_ox:.4f} eV angstrom")
print(f"total oxide charge Q = {total_charge:.4e} e/angstrom^2")
print(f"moment of distributed charge = {moment_bulk:.6e} e/angstrom")
print(f"moment of interface sheet = {moment_sheet:.6e} e/angstrom")
print(f"total first moment = {moment:.6e} e/angstrom")
print(f"charge centroid from gate = {centroid:.3f} angstrom")
print(f"e*shift from moment formula = {shift_formula:.5f} eV")
print(f"e*shift from nested field integral = {shift_nested:.5f} eV")
print(f"main result converted: shift = {shift_volt:.5f} V")
print("POISSON SOLVER")
print(f"e*V_FB without oxide charge = {flat_clean:.5f} eV")
print(f"e*V_FB with oxide charge = {flat_charged:.5f} eV")
print(f"e*shift from solver = {shift_solver:.5f} eV")
print(f"solver minus formula = {shift_solver - shift_formula:.1e} eV")
print(f"gate charge at flat band = {gate_charge:.4e} e/angstrom^2")
print(f"e*surface potential at charge-free V_FB = {bending:.3f} eV")
print(f"wrong e*shift, moment from semiconductor = {shift_wrong:.5f} eV")
print(f"SINGLE SHEET of {test_sheet:.1e} e/angstrom^2, solver")
for position, found in sheet_results:
    print(f"sheet at x = {position:.0f} angstrom: e*shift = {found:.5f} eV")
print("SHIFT AT OTHER SURFACE POTENTIALS, solver")
print(f"trap density G = {trap_density:.1e} per eV per angstrom^2")
print(f"e*psi_s = 0.0 eV: with traps {trapped_flat:.5f} eV")
for psi, rigid, trapped in curve_results:
    print(f"e*psi_s = {psi:.1f} eV: fixed only {rigid:.5f} eV, "
          f"with traps {trapped:.5f} eV")
print("all assertions hold")
```

Output:

```
INPUTS (model parameters)
oxide thickness t = 100.0 angstrom
relative permittivity: oxide 4.0, semiconductor 12.0
work functions: gate 4.10 eV, semiconductor 4.90 eV
acceptor density = 1.0e-07 per angstrom^3
bulk electron density = 1.0e-21 per angstrom^3
thermal energy kT at 300 K = 0.02585 eV
rho at x = t (linear from 0 at gate) = 2.00e-06 e/angstrom^3
interface sheet = 5.00e-05 e/angstrom^2
MOMENT FORMULA
e^2/eps_0 = 180.9513 eV angstrom
e^2/eps_ox = 45.2378 eV angstrom
total oxide charge Q = 1.5000e-04 e/angstrom^2
moment of distributed charge = 6.666667e-03 e/angstrom
moment of interface sheet = 5.000000e-03 e/angstrom
total first moment = 1.166667e-02 e/angstrom
charge centroid from gate = 77.778 angstrom
e*shift from moment formula = -0.52777 eV
e*shift from nested field integral = -0.52777 eV
main result converted: shift = -0.52777 V
POISSON SOLVER
e*V_FB without oxide charge = -0.80000 eV
e*V_FB with oxide charge = -1.32778 eV
e*shift from solver = -0.52778 eV
solver minus formula = -3.8e-06 eV
gate charge at flat band = -1.5000e-04 e/angstrom^2
e*surface potential at charge-free V_FB = 0.270 eV
wrong e*shift, moment from semiconductor = -0.15079 eV
SINGLE SHEET of 1.0e-04 e/angstrom^2, solver
sheet at x = 25 angstrom: e*shift = -0.11309 eV
sheet at x = 50 angstrom: e*shift = -0.22619 eV
sheet at x = 75 angstrom: e*shift = -0.33928 eV
sheet at x = 100 angstrom: e*shift = -0.45238 eV
SHIFT AT OTHER SURFACE POTENTIALS, solver
trap density G = 5.0e-05 per eV per angstrom^2
e*psi_s = 0.0 eV: with traps -0.52778 eV
e*psi_s = -0.1 eV: fixed only -0.52778 eV, with traps -0.55040 eV
e*psi_s = 0.3 eV: fixed only -0.52778 eV, with traps -0.45992 eV
e*psi_s = 0.6 eV: fixed only -0.52778 eV, with traps -0.39206 eV
all assertions hold
```
